# Why the 1/L hydrodynamic error cancels in Green-Kubo conductivity: a numerical check

```python
# RESULT UNDER TEST
# In a periodic cubic cell (side L, volume V) the Nernst-Einstein conductivity has
# the hydrodynamic error -xi*G/(6*pi*eta*L).  In the Green-Kubo conductivity of a
# neutral AND screened electrolyte this 1/L term cancels; what is left
# in weak-coupling theory, with the same S(k) in the cell and in bulk, is
# -(2*G/(3*eta))/(kappa^2*L^3) plus exponentially small image terms.
# G = sum of squared ion charges per volume, eta = viscosity, 1/kappa = Debye length,
# xi = cubic lattice constant, S(k) = charge structure factor (1 if uncorrelated).
# In the same theory, for charges of +-1 and equal diffusivities, ion-atmosphere
# relaxation adds +1/(3N) of the bare conductivity, less image terms that are
# exponentially small in a large cell; N = number of ions.
# Reduced tests use L = 1; the worked example uses SI units internally.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, solve_continuous_lyapunov
from scipy.special import erf, erfc, sici

pi = np.pi

# ---------- lattice tools, box side 1 ----------
m_max = 80
axis = np.arange(-m_max, m_max + 1)
m_squared = (axis[:, None, None]**2 + axis[None, :, None]**2
             + axis[None, None, :]**2).ravel()
shell_counts = np.bincount(m_squared[m_squared <= m_max**2])
del m_squared
shell_index = np.nonzero(shell_counts)[0][1:]
shell_k = 2 * pi * np.sqrt(shell_index)
shell_weight = shell_counts[shell_index]
k_cut = 2 * pi * (3 * shell_counts.sum() / (4 * pi))**(1 / 3)


def lattice_sum(f):
    """Sum of f(k) over all nonzero lattice wavevectors, smooth tail by integral."""
    tail = quad(lambda u: f(1 / u) / u**4, 0, 1 / k_cut)[0] / (2 * pi**2)
    return np.sum(shell_weight * f(shell_k)) + tail


small = np.arange(-8, 9)
cells = np.array(np.meshgrid(small, small, small)).reshape(3, -1).T
cells = cells[np.any(cells != 0, axis=1)].astype(float)
cell_distance = np.linalg.norm(cells, axis=1)


def yukawa_images(kappa):
    return np.sum(np.exp(-kappa * cell_distance) / (4 * pi * cell_distance))


def green_difference(r, alpha=2.0):
    """Periodic minus free Green function of -Laplacian, at (r,0,0), by Ewald."""
    shifted = np.linalg.norm(cells + np.array([r, 0, 0]), axis=1)
    real_part = np.sum(erfc(alpha * shifted) / (4 * pi * shifted))
    own_part = -erf(alpha * r) / (4 * pi * r)
    k = 2 * pi * cell_distance
    wave_part = np.sum(np.exp(-k**2 / (4 * alpha**2)) / k**2
                       * np.cos(2 * pi * cells[:, 0] * r))
    return real_part + own_part + wave_part - 1 / (4 * alpha**2)


# ---------- lattice constant and the common shift of near pairs ----------
xi = -4 * pi * green_difference(1e-5)
width = 1e-3
gauss_sum = np.sum(shell_weight * np.exp(-width * shell_k**2) / shell_k**2)
gauss_integral = quad(lambda k: np.exp(-width * k**2), 0, 400,
                      limit=200)[0] / (2 * pi**2)
xi_from_sum = -4 * pi * (gauss_sum - gauss_integral - width)
assert abs(xi - xi_from_sum) < 1e-6
r_near = 0.05
near_shift = green_difference(r_near)
assert abs(near_shift - (-xi / (4 * pi) + r_near**2 / 6)) < 2e-5

# sphere of finite radius: self mobility from the wavevector sum
radius = 0.05
sphere_sum = np.sum(shell_weight * (np.sin(shell_k * radius)
                                    / (shell_k * radius))**2 / shell_k**2)
b = 2 * radius
cosine_tail = np.cos(b * k_cut) / k_cut - b * (pi / 2 - sici(b * k_cut)[0])
sphere_sum += (1 / k_cut - cosine_tail) / (2 * radius**2) / (2 * pi**2)
sphere_formula = 1 / (4 * pi * radius) - xi / (4 * pi) + radius**2 / 3
assert abs(sphere_sum - sphere_formula) < 1e-5

# ---------- screened electrolyte: self plus pair terms ----------


def pair_kernel(kappa):
    return lambda k: -kappa**2 / (k**2 * (k**2 + kappa**2))   # (S-1)/k^2


def green_kubo_shift(kappa):
    """Finite-cell error of self + pair hydrodynamics, by explicit sums."""
    infinite_pair = -quad(lambda x: kappa / (x**2 + 1), 0, np.inf)[0] / (2 * pi**2)
    return -xi / (4 * pi) + lattice_sum(pair_kernel(kappa)) - infinite_pair


for kappa in (2.0, 5.0, 10.0):
    closed_form = yukawa_images(kappa) - 1 / kappa**2
    assert abs(green_kubo_shift(kappa) - closed_form) < 1e-5
crossover = {x: green_kubo_shift(x) / (-xi / (4 * pi)) for x in (0.1, 1.0, 5.0, 10.0)}
assert crossover[0.1] > 0.9
assert abs(crossover[10.0] - 4 * pi / (xi * 100)) < 1e-3

# ---------- common drift in an interacting system with relaxation ----------
points = 15
difference = np.arange(points)[:, None] - np.arange(points)[None, :]
derivative = np.zeros((points, points))
off = difference != 0
derivative[off] = 0.5 * (-1.0)**difference[off] / np.sin(pi * difference[off] / points)
unit = np.eye(points)
grad = [np.kron(derivative, unit), np.kron(unit, derivative)]
angle = 2 * pi * np.arange(points) / points
x1, x2 = [a.ravel() for a in np.meshgrid(angle, angle, indexing="ij")]


def ring_transport(charges, common, pinning=0.0):
    """Growth rate of the variance/2 of sum(q*x) for two ions on a ring, kT = 1,
    from the decay rate of its characteristic function at a small finite step,
    which makes the unpinned neutral-pair value too low by about 0.0007."""
    step = 0.02
    weight = np.exp(np.cos(x1 - x2) - pinning * np.cos(x1))
    weight /= weight.mean()
    mobility = np.eye(2) + common * np.ones((2, 2))
    tilted = [grad[i] + 1j * step * charges[i] * np.eye(points**2) for i in (0, 1)]
    form = sum(mobility[i, j] * tilted[i].conj().T @ (weight[:, None] * tilted[j])
               for i in (0, 1) for j in (0, 1))
    form = (form + form.conj().T) / 2
    lowest = eigh(form, np.diag(weight), eigvals_only=True, subset_by_index=[0, 0])[0]
    return lowest / step**2


drift = -0.2
ring_change = {}
for label, q in (("self", (1, 0)), ("neutral", (1, -1)), ("charged", (1, 2))):
    ring_change[label] = ring_transport(q, drift) - ring_transport(q, 0.0)
    assert abs(ring_change[label] - drift * sum(q)**2) < 1e-6
ring_neutral = ring_transport((1, -1), 0.0)
assert ring_neutral < 1.99            # relaxation is really present (free value 2)
pinned_change = (ring_transport((1, -1), drift, 1.0)
                 - ring_transport((1, -1), 0.0, 1.0))
assert abs(pinned_change) > 1e-3      # external pinning breaks the cancellation

# ---------- sampled ions: neutrality alone against screening ----------
rng = np.random.default_rng(7)
ions = 200
kappa_mc_squared = 160.0
bjerrum_mc = kappa_mc_squared / (4 * pi * ions)
smear = 0.1
half = ((cells[:, 0] > 0) | ((cells[:, 0] == 0) & (cells[:, 1] > 0))
        | ((cells[:, 0] == 0) & (cells[:, 1] == 0) & (cells[:, 2] > 0)))
modes = cells[half & (cell_distance**2 < 16.5)]
modes_squared = np.rint(np.sum(modes**2, axis=1)).astype(int)
wave = 2 * pi * modes
k2 = np.sum(wave**2, axis=1)
coupling = 4 * pi * bjerrum_mc * np.exp(-k2 * smear**2) / k2
ion_charge = np.where(np.arange(ions) % 2 == 0, 1.0, -1.0)
phases = np.exp(1j * rng.random((ions, 3)) @ wave.T)
density = ion_charge @ phases
sweeps, skipped = 600, 60
structure = np.zeros(len(k2))
for sweep in range(sweeps):
    trial_phases = np.exp(1j * rng.random((ions, 3)) @ wave.T)
    chosen = rng.integers(0, ions, ions)
    log_random = np.log(rng.random(ions))
    for t in range(ions):
        i = chosen[t]
        new_density = density + ion_charge[i] * (trial_phases[t] - phases[i])
        energy_change = np.dot(coupling, new_density.real**2 + new_density.imag**2
                               - density.real**2 - density.imag**2)
        if log_random[t] < -energy_change:
            density = new_density
            phases[i] = trial_phases[t]
    if sweep >= skipped:
        structure += np.abs(density)**2 / ions
structure /= sweeps - skipped
theory = k2 / (k2 + kappa_mc_squared * np.exp(-k2 * smear**2))
first = modes_squared == 1
low = modes_squared <= 3
s_first, s_theory = structure[first].mean(), theory[first].mean()
assert abs(s_first / s_theory - 1) < 0.20
assert abs(np.mean(structure[low] / theory[low]) - 1) < 0.10
random_structure = np.mean([
    np.abs(ion_charge @ np.exp(1j * rng.random((ions, 3)) @ wave[first].T))**2 / ions
    for _ in range(3000)])
assert abs(random_structure - 1) < 0.06

# ---------- relaxation of the ion atmosphere ----------
k2_test, kappa2_test, field = 1.3, 2.0, 1e-4
dynamics = -np.array([[k2_test + kappa2_test, 1j * field], [1j * field, k2_test]])
covariance = solve_continuous_lyapunov(dynamics, -2 * k2_test * np.eye(2, dtype=complex))
cross_formula = -1j * field * kappa2_test / ((k2_test + kappa2_test)
                                             * (2 * k2_test + kappa2_test))
assert abs(covariance[0, 1] - cross_formula) < 1e-6 * abs(cross_formula)


def relaxation_kernel(kappa):
    return lambda k: kappa**2 / ((k**2 + kappa**2) * (2 * k**2 + kappa**2))


relax_integral = quad(lambda k: k**2 * relaxation_kernel(1.0)(k), 0, np.inf)[0] / (2 * pi**2)
relax_coefficient = 4 * pi * relax_integral / 3
assert abs(relax_coefficient - (1 - 1 / np.sqrt(2)) / 3) < 1e-7

# ---------- worked example: rough dilute aqueous alkali-halide regime ----------
# Ions are points that may overlap.  The NE values leave out the slowing of single
# ions by their atmosphere, and the size error of that slowing.
temperature, permittivity, viscosity = 298.0, 78.0, 0.9e-3
concentration, diffusivity, mass_density = 0.1, 1.6e-9, 1000.0
thermal = const.k * temperature
ion_density = 2 * concentration * 1000 * const.N_A
charge_strength = ion_density * const.e**2
bjerrum = const.e**2 / (4 * pi * const.epsilon_0 * permittivity * thermal)
kappa_si = np.sqrt(4 * pi * bjerrum * ion_density)
stokes_radius = thermal / (6 * pi * viscosity * diffusivity)
sigma_bare = charge_strength * diffusivity / thermal
electrophoretic = charge_strength * kappa_si / (6 * pi * viscosity)
relaxation = sigma_bare * relax_coefficient * bjerrum * kappa_si
sigma_gk_infinite = sigma_bare - electrophoretic - relaxation

print("xi, lattice constant:", f"{xi:.6f}", "| from sum minus integral:", f"{xi_from_sum:.6f}")
print("near-pair Green shift at r=0.05 L (units 1/L):", f"{near_shift:.6f}",
      "| at r=0:", f"{-xi / (4 * pi):.6f}")
for x, value in crossover.items():
    print(f"GK/NE hydrodynamic error ratio at kappa*L = {x:g}: {value:.4f}")
print("ring: common mobility added (reduced):", drift)
print("ring: neutral-pair transport before (reduced):", f"{ring_neutral:.5f}")
for label, value in ring_change.items():
    print(f"ring: change, {label} (reduced): {value:.6f}")
print("ring: change, neutral but pinned (reduced):", f"{pinned_change:.5f}")
print("sampled ions:", ions, "| (kappa L)^2:", kappa_mc_squared, "| smearing/L:", smear)
print("S at smallest k: sampled", f"{s_first:.3f}", "| screening theory", f"{s_theory:.3f}")
print("S at smallest k, neutral uncorrelated ions:", f"{random_structure:.3f}")
print("temperature:", temperature, "K | thermal energy:", f"{thermal / const.e:.5f} eV")
print("salt concentration:", concentration, "mol/L | relative permittivity:", permittivity)
print("viscosity:", f"{viscosity * 1e3:.2f} mPa s | bare D: {diffusivity * 1e4:.2e} cm^2/s")
print("Debye length:", f"{1e10 / kappa_si:.3f} angstrom")
print("Bjerrum length:", f"{bjerrum * 1e10:.3f} angstrom")
print("Stokes radius:", f"{stokes_radius * 1e10:.3f} angstrom")
print("bare (infinite-cell NE without ion-atmosphere slowing) conductivity:", f"{sigma_bare:.4f} S/m")
print("infinite-cell electrophoretic loss:", f"{electrophoretic:.4f} S/m")
print("infinite-cell relaxation loss:", f"{relaxation:.4f} S/m")
print("infinite-cell GK conductivity:", f"{sigma_gk_infinite:.4f} S/m")

for side_angstrom in (40, 60, 80, 120):
    side = side_angstrom * 1e-10
    kl = kappa_si * side
    number = ion_density * side**3
    ne_error = -xi * charge_strength / (6 * pi * viscosity * side)
    hydro_scale = 2 * charge_strength / (3 * viscosity * side)
    relax_scale = sigma_bare * 4 * pi * bjerrum / (3 * side)
    sigma_gk = (sigma_bare
                + hydro_scale * (-xi / (4 * pi) + lattice_sum(pair_kernel(kl)))
                - relax_scale * lattice_sum(relaxation_kernel(kl)))
    hydro_error = hydro_scale * (yukawa_images(kl) - 1 / kl**2)
    relax_error = (sigma_bare / (3 * number)
                   - relax_scale * (yukawa_images(kl / np.sqrt(2)) - yukawa_images(kl)))
    gk_error = sigma_gk - sigma_gk_infinite
    assert abs(gk_error - hydro_error - relax_error) < 2e-5 * sigma_bare
    assert abs(gk_error) < abs(ne_error)
    print(f"L = {side_angstrom} angstrom: kappa*L = {kl:.3f}, mean ion number = {number:.1f}")
    print(f"  NE = {sigma_bare + ne_error:.4f} S/m, error = {ne_error:.5f} S/m"
          f" ({100 * ne_error / sigma_bare:.2f} %)")
    print(f"  GK = {sigma_gk:.4f} S/m, error = {gk_error:.5f} S/m"
          f" ({100 * gk_error / sigma_gk_infinite:.2f} %)")
    print(f"  GK error parts: hydrodynamic {hydro_error:.5f}, relaxation {relax_error:.5f} S/m")
    if side_angstrom == 60:
        main_ne, main_gk = sigma_bare + ne_error, sigma_gk
        radius_term = 4 * pi * stokes_radius**2 / (3 * xi * side**2)

print("main results at 60 angstrom in S/cm: NE", f"{main_ne / 100:.6f}",
      "| GK", f"{main_gk / 100:.6f}")
print("neglected: coupling Bjerrum/Debye length:", f"{bjerrum * kappa_si:.3f}")
print("neglected: ion radius/Debye length:", f"{stokes_radius * kappa_si:.3f}")
print("neglected: radius term/NE 1/L error at 60 angstrom:", f"{radius_term:.5f}")
print("neglected: ion/momentum diffusivity ratio (solvent 1000 kg/m^3):",
      f"{diffusivity * mass_density / viscosity:.5f}")
print("success")
```

It prints:

```
xi, lattice constant: 2.837297 | from sum minus integral: 2.837297
near-pair Green shift at r=0.05 L (units 1/L): -0.225367 | at r=0: -0.225785
GK/NE hydrodynamic error ratio at kappa*L = 0.1: 0.9652
GK/NE hydrodynamic error ratio at kappa*L = 1: 0.6939
GK/NE hydrodynamic error ratio at kappa*L = 5: 0.1600
GK/NE hydrodynamic error ratio at kappa*L = 10: 0.0442
ring: common mobility added (reduced): -0.2
ring: neutral-pair transport before (reduced): 1.24701
ring: change, self (reduced): -0.200000
ring: change, neutral (reduced): -0.000000
ring: change, charged (reduced): -1.800000
ring: change, neutral but pinned (reduced): -0.04920
sampled ions: 200 | (kappa L)^2: 160.0 | smearing/L: 0.1
S at smallest k: sampled 0.264 | screening theory 0.268
S at smallest k, neutral uncorrelated ions: 1.004
temperature: 298.0 K | thermal energy: 0.02568 eV
salt concentration: 0.1 mol/L | relative permittivity: 78.0
viscosity: 0.90 mPa s | bare D: 1.60e-05 cm^2/s
Debye length: 9.587 angstrom
Bjerrum length: 7.189 angstrom
Stokes radius: 1.516 angstrom
bare (infinite-cell NE without ion-atmosphere slowing) conductivity: 1.2023 S/m
infinite-cell electrophoretic loss: 0.1901 S/m
infinite-cell relaxation loss: 0.0880 S/m
infinite-cell GK conductivity: 0.9242 S/m
L = 40 angstrom: kappa*L = 4.172, mean ion number = 7.7
  NE = 1.0731 S/m, error = -0.12927 S/m (-10.75 %)
  GK = 0.9211 S/m, error = -0.00314 S/m (-0.34 %)
  GK error parts: hydrodynamic -0.02737, relaxation 0.02422 S/m
L = 60 angstrom: kappa*L = 6.259, mean ion number = 26.0
  NE = 1.1161 S/m, error = -0.08618 S/m (-7.17 %)
  GK = 0.9265 S/m, error = 0.00228 S/m (0.25 %)
  GK error parts: hydrodynamic -0.00936, relaxation 0.01163 S/m
L = 80 angstrom: kappa*L = 8.345, mean ion number = 61.7
  NE = 1.1377 S/m, error = -0.06464 S/m (-5.38 %)
  GK = 0.9260 S/m, error = 0.00180 S/m (0.20 %)
  GK error parts: hydrodynamic -0.00408, relaxation 0.00588 S/m
L = 120 angstrom: kappa*L = 12.517, mean ion number = 208.1
  NE = 1.1592 S/m, error = -0.04309 S/m (-3.58 %)
  GK = 0.9249 S/m, error = 0.00069 S/m (0.07 %)
  GK error parts: hydrodynamic -0.00122, relaxation 0.00190 S/m
main results at 60 angstrom in S/cm: NE 0.011161 | GK 0.009265
neglected: coupling Bjerrum/Debye length: 0.750
neglected: ion radius/Debye length: 0.158
neglected: radius term/NE 1/L error at 60 angstrom: 0.00094
neglected: ion/momentum diffusivity ratio (solvent 1000 kg/m^3): 0.00178
success
```
